**Shot noise of non-interacting electrons: $F=\sum T_n(1-T_n)/\sum T_n$ with carriers of charge $e$**

For transmission eigenvalues $T_n$ of $t^\dagger t$ (spin counted as a channel), bias $V$ and temperature $\theta$, the one-sided noise is $S=(2e^2/h)\sum_n[2k\theta T_n^2+T_n(1-T_n)eV\coth(eV/2k\theta)]$, which at $\theta=0$ gives the Fano factor $F=S/2eI$ above; $C_1,C_2,C_3$ are cumulants of the transferred charge in units of $e$. The program asserts the relation $S=2\,\mathrm{Var}(Q)/t$ for a model correlation function, the thinning law $F=1-T+TF_{\rm in}$, the orthonormality and completeness of the sinc packets, and the closed finite-temperature formula against quadrature, including the limit $4k\theta G$. It asserts the generating function, the cumulants and the trace formulas against brute-force Fock-space probabilities for a random scatterer with three channels per side, where diagonal elements of $t^\dagger t$ give $C_2=0.6368$ instead of $0.3156$. Time evolution of two Fermi seas in a tight-binding chain is asserted to match the predicted current to 1% and $F$ and $C_3/C_1$ to 0.02 absolute; the fitted $F$ values are $-0.0029$, $0.3364$ and $0.9153$ against $0$, $0.3380$ and $0.9155$, the small negative value lying within the tolerance of the finite-size fit. At perfect transmission the same orbitals without antisymmetry give $F=0.802$ and $0.901$ for leads of 200 and 400 sites, while the fermion variance stays near $0.53$ for a mean near $6.35$. A binomial law with $T=2/3$ and a Poisson stream of $e/3$ quanta share mean and variance but have $C_3/C_1=-0.1111$ and $+0.1111$. The output ends with $G$, $I$, $S$ and $F$ for a model point contact at $100\ \mu$V, at 0 and 50 mK.

## Check in Python

```python
# Result under test: non-interacting electrons (charge e), transmission eigenvalues T_n
# of t^dagger t (spin counted as a channel), bias V, temperature theta.
#   I = (e^2 V/h) sum T,   S = 2 Var(Q)/t = (2e^2/h) sum[2k theta T^2 + T(1-T) eV coth(eV/2k theta)]
#   theta = 0:  F = S/(2eI) = sum T(1-T)/sum T,  third cumulant C3 ~ sum T(1-T)(1-2T).
# C1, C2, C3: cumulants of transferred charge in units of e.  fL, fR: reservoir occupations.
# M: overlap matrix of the occupied orbitals on the right-hand side.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, dblquad
from scipy.linalg import expm, eigh
from scipy.special import expit
from scipy.stats import binom, poisson

def cumulants(q, p):
    m = np.sum(q*p)
    return np.array([m, np.sum((q-m)**2*p), np.sum((q-m)**3*p)])

def trace_cumulants(M):
    t1 = np.trace(M).real
    t2 = np.sum(np.abs(M)**2)
    t3 = np.sum((M @ M)*M.T).real
    return np.array([t1, t1-t2, t1-3*t2+2*t3])

# Variance growth rate equals S/2, for the correlation function exp(-|tau|)
var_q = lambda t: 2*dblquad(lambda y, x: np.exp(-(x-y)), 0, t, 0, lambda x: x)[0]
S_corr = 2*2*quad(lambda x: np.exp(-x), 0, np.inf)[0]
assert abs((var_q(25)-var_q(20))/5 - S_corr/2) < 1e-5

# Thinning law F = 1 - T + T F_in from explicit sums
m = np.arange(200)
irregular = np.zeros(200); irregular[[10, 35, 90]] = [0.2, 0.5, 0.3]
regular = np.zeros(200); regular[30] = 1.0
for name, pin in [("Poisson", poisson.pmf(m, 30)), ("regular", regular), ("irregular", irregular)]:
    cin = cumulants(m, pin)
    pout = binom.pmf(m[:, None], m[None, :], 2/3) @ pin
    c = cumulants(m, pout)
    assert abs(c[1]/c[0] - (1/3 + 2/3*cin[1]/cin[0])) < 1e-9
    print(f"thinning T=2/3, {name} source: F_in = {cin[1]/cin[0]:.4f}, F = {c[1]/c[0]:.4f}")

# Wave packets of an energy window (x = t/tau): shape, orthonormality, completeness
for x0 in (0.3, 1.7):
    assert abs(quad(lambda u: np.cos(2*np.pi*u*x0), -0.5, 0.5)[0] - np.sinc(x0)) < 1e-12
x = np.arange(-20000, 20000, 0.25)   # truncated 1/x tails leave an error near 1e-5
for d in range(4):
    assert abs(0.25*np.sum(np.sinc(x)*np.sinc(x-d)) - (d == 0)) < 1e-4
slots = np.arange(-20000, 20001)
assert abs(np.sum(np.sinc(0.37-slots)**2) - 1) < 1e-4
assert abs(np.sum(np.exp(0.6j*np.pi*slots)*np.sinc(0.37-slots)) - np.exp(0.6j*np.pi*0.37)) < 1e-3

# Brute-force Fock space: 3 left + 3 right modes, random unitary scattering matrix
rng = np.random.default_rng(1)
n = 6
hm = rng.normal(size=(n, n)) + 1j*rng.normal(size=(n, n)); hm = (hm + hm.conj().T)/2
low, Z, one = np.array([[0., 1.], [0., 0.]]), np.diag([1., -1.]), np.eye(2)
ops = []
for j in range(n):
    o = np.eye(1)
    for i in range(n):
        o = np.kron(o, Z if i < j else (low if i == j else one))
    ops.append(o)
U = expm(-1j*sum(hm[i, j]*ops[i].T @ ops[j] for i in range(n) for j in range(n)))
Smat = expm(-1j*hm)
occ = np.array([np.diag(o.T @ o) for o in ops])
NR = occ[3:].sum(0)
Q = (NR[:, None] - NR[None, :]).ravel()
tt = Smat[3:, :3].conj().T @ Smat[3:, :3]
Tn = np.linalg.eigvalsh(tt)
def fock_prob(f):
    w0 = np.prod(np.where(occ > 0.5, f[:, None], 1-f[:, None]), axis=0)
    return (np.abs(U)**2*w0[None, :]).ravel()
P = fock_prob(np.array([1., 1, 1, 0, 0, 0]))
for lam in (0.7, 2.1):
    assert abs(np.sum(P*np.exp(1j*lam*Q)) - np.prod(1+Tn*(np.exp(1j*lam)-1))) < 1e-10
c = cumulants(Q, P)
assert np.allclose(c, [Tn.sum(), np.sum(Tn*(1-Tn)), np.sum(Tn*(1-Tn)*(1-2*Tn))], atol=1e-10)
dg = np.diag(tt).real
assert np.sum(dg*(1-dg)) - c[1] > 1e-2
print("Fock test: T_n =", np.round(Tn, 4), f"C1 = {c[0]:.4f}, C2 = {c[1]:.4f}, F = {c[1]/c[0]:.4f}")
print(f"Fock test: C2 with diagonal elements instead of eigenvalues = {np.sum(dg*(1-dg)):.4f}")
fL, fR = 0.8, 0.3
c = cumulants(Q, fock_prob(np.array([fL]*3 + [fR]*3)))
assert abs(c[0] - Tn.sum()*(fL-fR)) < 1e-10
assert abs(c[1] - np.sum(Tn*(fL*(1-fL)+fR*(1-fR)) + Tn*(1-Tn)*(fL-fR)**2)) < 1e-10
R = Smat[3:, [0, 1, 4]]
c = cumulants(Q+1, fock_prob(np.array([1., 1, 0, 0, 1, 0])))
assert np.allclose(c, trace_cumulants(R.conj().T @ R), atol=1e-10)

# Tight-binding chain (hopping J = 1, hbar = 1), two leads of L sites joined at t = 0 by bond w
def chain(L, w, window_only):
    off = -np.ones(2*L-1); off[L-1] = -w
    E, V = eigh(np.diag(off, 1) + np.diag(off, -1))
    nL, nR = [int(round(np.arccos(-mu/2)*(L+1)/np.pi - 0.5)) for mu in (0.5, -0.5)]
    muL, muR = [-2*np.cos(np.pi*(k+0.5)/(L+1)) for k in (nL, nR)]
    s = np.arange(1, L+1)
    modes = np.sqrt(2/(L+1))*np.sin(np.pi*np.outer(s, s)/(L+1))
    if window_only:
        A = V[:L].T @ modes[:, nR:nL]
    else:
        A = np.hstack([V[:L].T @ modes[:, :nL], V[L:].T @ modes[:, :nR]])
    def overlap(t):
        Rt = V[L:] @ (np.cos(E*t)[:, None]*A) - 1j*(V[L:] @ (np.sin(E*t)[:, None]*A))
        return Rt.conj().T @ Rt
    return overlap, muL, muR

times = np.linspace(25, 90, 16)
basis = np.c_[times, np.ones_like(times), np.log(times)]
for w in (1.0, np.sqrt(2-np.sqrt(3)), 0.15):
    overlap, muL, muR = chain(300, w, False)
    data = np.array([trace_cumulants(overlap(t)) for t in times])
    r1 = np.linalg.lstsq(basis[:, :2], data[:, 0], rcond=None)[0][0]
    r2, r3 = np.linalg.lstsq(basis, data[:, 1:], rcond=None)[0][0]
    T = lambda e: 4*w*w*(1-e*e/4)/((1-w*w)**2 + 4*w*w*(1-e*e/4))
    p1, p2, p3 = [quad(g, muR, muL)[0]/(2*np.pi) for g in
                  (T, lambda e: T(e)*(1-T(e)), lambda e: T(e)*(1-T(e))*(1-2*T(e)))]
    # tolerances cover finite-lead and finite-time corrections of order one per cent
    assert abs(r1/p1 - 1) < 0.01
    assert abs(r2/r1 - p2/p1) < 0.02 and abs(r3/r1 - p3/p1) < 0.02
    print(f"chain L=300 w={w:.4f} bias={muL-muR:.4f} J, T(0)={T(0):.4f}: dC1/dt={r1:.5f} (formula {p1:.5f}) J/hbar")
    print(f"   F={r2/r1:.4f} (formula {p2/p1:.4f}), C3/C1={r3/r1:.4f} (formula {p3/p1:.4f})")

# Pauli principle: same orbitals at T = 1, fermions against distinguishable particles
deficit = []
for L in (200, 400):
    overlap, muL, muR = chain(L, 1.0, True)
    M = overlap(40.0); cf = trace_cumulants(M); p = np.diag(M).real
    Fd = np.sum(p*(1-p))/p.sum(); deficit.append(1-Fd)
    assert cf[1]/cf[0] < 0.12
    assert abs((1-Fd)/(2*40.0/(2*L)) - 1) < 0.1    # group velocity close to 2 in the window
    print(f"T=1, t=40 hbar/J, L={L}: C1={cf[0]:.3f}, C2 fermions={cf[1]:.3f}, C2 distinguishable={Fd*p.sum():.3f}, F_dist={Fd:.3f}")
assert abs(deficit[0]/deficit[1] - 2) < 0.1

# Same mean and variance, opposite third cumulant
cb = cumulants(m, binom.pmf(m, 30, 2/3)); cp = cumulants(m/3, poisson.pmf(m, 60))
assert np.allclose(cb[:2], cp[:2], atol=1e-9)
assert abs(cb[2]/cb[0] - (1/3)*(1-4/3)) < 1e-9 and abs(cp[2]/cp[0] - 1/9) < 1e-9
print("binomial N=30, T=2/3, charge e: C1,C2,C3 =", np.round(cb, 4), f"C3/C1 = {cb[2]/cb[0]:.4f}")
print("Poisson 60 quanta of e/3:       C1,C2,C3 =", np.round(cp, 4), f"C3/C1 = {cp[2]/cp[0]:.4f}")

# Finite temperature: energy integral against the closed form (energies in k theta)
def noise_quad(T, v):
    def g(e):
        a, b = expit(v/2-e), expit(-v/2-e)
        return T*(a*(1-b) + b*(1-a)) - T*T*(a-b)**2
    return quad(g, -v/2-40, v/2+40, points=[-v/2, v/2], limit=300)[0]
noise_closed = lambda T, v: 2*T*T + T*(1-T)*v/np.tanh(v/2)
for T0 in (0.1, 0.6, 1.0):
    for v in (0.3, 3.0, 30.0):
        assert abs(noise_quad(T0, v)/noise_closed(T0, v) - 1) < 1e-7
    assert abs(noise_quad(T0, 1e-4)/(2*T0) - 1) < 1e-6     # Johnson-Nyquist limit

# Worked example: spin-degenerate model point contact
e, h, k = sc.e, sc.h, sc.k
V, theta = 100e-6, 0.050
v = e*V/(k*theta)
print(f"V = {V*1e6:.0f} uV, theta = {theta*1e3:.0f} mK, k theta = {k*theta/e*1e6:.3f} ueV, eV/k theta = {v:.2f}")
print(f"tau = h/eV = {h/(e*V)*1e12:.2f} ps, eV/h = {e*V/h/1e9:.2f} GHz, 30 tau = {30*h/(e*V)*1e9:.3f} ns")
print(f"2e^2/h = {2*e*e/h*1e6:.3f} uS")
for Ts in ([0.05], [2/3], [0.99], [1.0], [1.0, 0.5], [1.0, 1.0], [0.5, 0.5]):
    Ta = np.repeat(Ts, 2)
    G = e*e/h*Ta.sum(); I = G*V
    S0 = 2*e**3*V/h*np.sum(Ta*(1-Ta))
    St = 2*e*e/h*k*theta*sum(noise_closed(t, v) for t in Ta)
    Sq = 2*e*e/h*k*theta*sum(noise_quad(t, v) for t in Ta)
    assert abs(Sq/St - 1) < 1e-7
    if all(t == 1.0 for t in Ts):
        assert abs(Sq/(4*k*theta*G) - 1) < 1e-7
    print(f"T={np.round(Ts, 4)}: G={Ta.sum()/2:.4f} (2e^2/h), I={I*1e9:.4f} nA, 2eI={2*e*I:.4e} A^2/Hz, F={S0/(2*e*I):.4f}")
    print(f"   S(0 K)={S0:.4e}, S(50 mK)={St:.4e}, 4k theta G={4*k*theta*G:.4e} A^2/Hz")
    if Ts == [0.99]:
        IB = e*e/h*V*np.sum(1-Ta)
        print(f"   I_B={IB*1e9:.5f} nA, S(0 K)/(2e I_B)={S0/(2*e*IB):.4f}")
print("finished without a failed check")
```

It prints:

```
thinning T=2/3, Poisson source: F_in = 1.0000, F = 1.0000
thinning T=2/3, regular source: F_in = 0.0000, F = 0.3333
thinning T=2/3, irregular source: F_in = 19.3602, F = 13.2401
Fock test: T_n = [0.0034 0.3883 0.9187] C1 = 1.3104, C2 = 0.3156, F = 0.2409
Fock test: C2 with diagonal elements instead of eigenvalues = 0.6368
chain L=300 w=1.0000 bias=0.9915 J, T(0)=1.0000: dC1/dt=0.15780 (formula 0.15781) J/hbar
   F=-0.0029 (formula 0.0000), C3/C1=0.0012 (formula -0.0000)
chain L=300 w=0.5176 bias=0.9915 J, T(0)=0.6667: dC1/dt=0.10447 (formula 0.10447) J/hbar
   F=0.3364 (formula 0.3380), C3/C1=-0.1112 (formula -0.1095)
chain L=300 w=0.1500 bias=0.9915 J, T(0)=0.0861: dC1/dt=0.01333 (formula 0.01333) J/hbar
   F=0.9153 (formula 0.9155), C3/C1=0.7602 (formula 0.7608)
T=1, t=40 hbar/J, L=200: C1=6.342, C2 fermions=0.526, C2 distinguishable=5.085, F_dist=0.802
T=1, t=40 hbar/J, L=400: C1=6.357, C2 fermions=0.531, C2 distinguishable=5.726, F_dist=0.901
binomial N=30, T=2/3, charge e: C1,C2,C3 = [20.      6.6667 -2.2222] C3/C1 = -0.1111
Poisson 60 quanta of e/3:       C1,C2,C3 = [20.      6.6667  2.2222] C3/C1 = 0.1111
V = 100 uV, theta = 50 mK, k theta = 4.309 ueV, eV/k theta = 23.21
tau = h/eV = 41.36 ps, eV/h = 24.18 GHz, 30 tau = 1.241 ns
2e^2/h = 77.481 uS
T=[0.05]: G=0.0500 (2e^2/h), I=0.3874 nA, 2eI=1.2414e-28 A^2/Hz, F=0.9500
   S(0 K)=1.1793e-28, S(50 mK)=1.1847e-28, 4k theta G=1.0697e-29 A^2/Hz
T=[0.6667]: G=0.6667 (2e^2/h), I=5.1654 nA, 2eI=1.6552e-27 A^2/Hz, F=0.3333
   S(0 K)=5.5172e-28, S(50 mK)=6.4681e-28, 4k theta G=1.4263e-28 A^2/Hz
T=[0.99]: G=0.9900 (2e^2/h), I=7.6706 nA, 2eI=2.4579e-27 A^2/Hz, F=0.0100
   S(0 K)=2.4579e-29, S(50 mK)=2.3427e-28, 4k theta G=2.1181e-28 A^2/Hz
   I_B=0.07748 nA, S(0 K)/(2e I_B)=0.9900
T=[1.]: G=1.0000 (2e^2/h), I=7.7481 nA, 2eI=2.4828e-27 A^2/Hz, F=0.0000
   S(0 K)=0.0000e+00, S(50 mK)=2.1395e-28, 4k theta G=2.1395e-28 A^2/Hz
T=[1.  0.5]: G=1.5000 (2e^2/h), I=11.6221 nA, 2eI=3.7241e-27 A^2/Hz, F=0.1667
   S(0 K)=6.2069e-28, S(50 mK)=8.8813e-28, 4k theta G=3.2092e-28 A^2/Hz
T=[1. 1.]: G=2.0000 (2e^2/h), I=15.4962 nA, 2eI=4.9655e-27 A^2/Hz, F=0.0000
   S(0 K)=0.0000e+00, S(50 mK)=4.2790e-28, 4k theta G=4.2790e-28 A^2/Hz
T=[0.5 0.5]: G=1.0000 (2e^2/h), I=7.7481 nA, 2eI=2.4828e-27 A^2/Hz, F=0.5000
   S(0 K)=1.2414e-27, S(50 mK)=1.3484e-27, 4k theta G=2.1395e-28 A^2/Hz
finished without a failed check
```
